# Quantum capacitance of the lowest electron ladder on (100) and (110) silicon: a program that tests the result

```python
# Result under test: for parabolic silicon valleys and one filled subband,
#   Cq(110)/Cq(100) = sqrt(2*(1 + ml/mt)),  Cq = e^2 dn/dmu (degenerate).
# ml, mt: longitudinal and transverse masses (free-electron masses);
# mz: confinement mass; md: in-plane density-of-states mass;
# D: density of states per area with spin and valleys, 1/(eV nm^2).
# Energies are in eV, lengths in nm, densities in 1/nm^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, j1

ml, mt = 0.92, 0.19
thick, dens, eot = 5.0, 0.04, 1.0          # film, electrons, oxide
eps_si, eps_ox = 11.7, 3.9
lattice, k0_fraction = 0.543, 0.15         # rough silicon band data
H2M = sc.hbar**2 / sc.m_e / sc.e * 1e18    # hbar^2/m0 in eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9           # e^2/eps0 in eV nm
UF = sc.e * 1e18 * 100                     # 1/(eV nm^2) to uF/cm^2
KB = sc.k / sc.e

# Sine basis for hard walls, with matrix elements by quadrature
nb = 32
x, w = np.polynomial.legendre.leggauss(200)
z, w = 0.5 * thick * (x + 1), 0.5 * thick * w
q_n = np.arange(1, nb + 1)[:, None] * np.pi / thick
S = np.sqrt(2 / thick) * np.sin(q_n * z)
dS = np.sqrt(2 / thick) * q_n * np.cos(q_n * z)
K = -1j * (S * w) @ dS.T
K = 0.5 * (K + K.conj().T)
K2 = (dS * w) @ dS.T
ID = np.eye(nb)
r2 = np.sqrt(0.5)
# Rows: two in-plane directions, then the surface normal
frames = {"100": np.array([[0, 1, 0], [0, 0, 1], [1, 0, 0]], float),
          "110": np.array([[r2, -r2, 0], [0, 0, 1], [r2, r2, 0]])}


def inverse_mass(frame, axis):
    d = np.full(3, 1 / mt)
    d[axis] = 1 / ml
    return frame @ np.diag(d) @ frame.T


def quadratic(Q, p):
    return (p @ Q[:2, :2] @ p) * ID + 2 * (p @ Q[:2, 2]) * K + Q[2, 2] * K2


def one_band(frame, axis, p, V):
    H = 0.5 * H2M * quadratic(inverse_mass(frame, axis), p) + V
    return np.linalg.eigvalsh(H)[0]


def contour_area(energy, target, kmax, nang=24):
    total = 0.0
    for a in 2 * np.pi * (np.arange(nang) + 0.5) / nang:
        u = np.array([np.cos(a), np.sin(a)])
        r = brentq(lambda s: energy(s * u) - target, 0, kmax, xtol=1e-8)
        total += 0.5 * r * r * 2 * np.pi / nang
    return total


def counted_dos(frame, V):
    """Find the lowest ladder and count its states; two valleys per axis."""
    zero = np.zeros(2)
    edges = np.array([one_band(frame, a, zero, V) for a in range(3)])
    lowest = [a for a in range(3) if edges[a] < edges.min() + 1e-6]
    e1, e2, D = 0.005, 0.010, 0.0
    for a in lowest:
        f = lambda p: one_band(frame, a, p, V)
        diff = (contour_area(f, edges[a] + e2, 1.0)
                - contour_area(f, edges[a] + e1, 1.0))
        D += 2 * 2 * diff / (4 * np.pi**2 * (e2 - e1))
    return D, 2 * len(lowest), edges


# Derived formulas
mz = {"100": ml, "110": 2 * ml * mt / (ml + mt)}
md = {"100": mt, "110": np.sqrt(mt * (ml + mt) / 2)}
gv = {"100": 2, "110": 4}
D = {s: gv[s] * md[s] / (np.pi * H2M) for s in mz}
ratio = np.sqrt(2 * (1 + ml / mt))
EF = {s: dens / D[s] for s in D}

# Main test: full tilted Hamiltonian in two different wells
well_field = 0.03
wells = [0 * ID, (S * w * well_field * z) @ S.T]
counted = []
for V in wells:
    found = {}
    for s, fr in frames.items():
        found[s], valleys, edges = counted_dos(fr, V)
        assert valleys == gv[s]
        assert abs(found[s] / D[s] - 1) < 1e-3
        if V is wells[0]:
            assert abs(edges.min() - H2M * np.pi**2
                       / (2 * mz[s] * thick**2)) < 1e-7
    counted.append(found["110"] / found["100"])
    assert abs(counted[-1] / ratio - 1) < 1e-3
# Deleting the normal row and column of the inverse mass must fail
Qp = inverse_mass(frames["110"], 0)[:2, :2]
naive_ratio = 4 / np.sqrt(np.linalg.det(Qp)) / (2 * mt)
assert abs(naive_ratio - counted[0]) > 0.5

# Temperature: closed form for one ladder against Fermi integrals
kt = KB * 77


def fermi_density(mu):
    f = lambda e: D["110"] * expit((mu - e) / kt)
    return quad(f, 0, 0.5, points=[0.02, 0.1], epsabs=1e-12)[0]


mu_test, step = 0.004, 1e-4
slope = (fermi_density(mu_test + step)
         - fermi_density(mu_test - step)) / (2 * step)
closed = D["110"] * (1 - np.exp(-fermi_density(mu_test) / (D["110"] * kt)))
assert abs(slope / closed - 1) < 1e-4


def thermal_cq(surface, T):
    """All ladders and subbands of the flat well at fixed density."""
    levels, dos = [], []
    for a in range(3):
        m_conf = 1 / inverse_mass(frames[surface], a)[2, 2]
        for j in range(1, 9):
            levels.append(H2M * (np.pi * j / thick)**2 / (2 * m_conf))
            dos.append(2 * np.sqrt(ml * mt**2 / m_conf) / (np.pi * H2M))
    levels, dos = np.array(levels), np.array(dos)
    kT = KB * T
    g = lambda mu: np.sum(dos * kT * np.logaddexp(0, (mu - levels) / kT))
    mu = brentq(lambda m: g(m) - dens, -1, 1)
    return UF * np.sum(dos * expit((mu - levels) / kT))


thermal = {T: (thermal_cq("100", T), thermal_cq("110", T))
           for T in (10, 77, 300)}
assert abs(thermal[10][1] / thermal[10][0] / ratio - 1) < 0.01

# Self-consistent Hartree potential, equal gates on both sides
green = (np.minimum.outer(z, z) * (thick - np.maximum.outer(z, z)) / thick)
rho1 = S[0]**2
first_order = (w * rho1) @ green @ (w * rho1) / thick
assert abs(first_order - (1 / 12 + 5 / (8 * np.pi**2))) < 1e-4


def hartree(m_conf, n):
    rho = rho1.copy()
    for _ in range(80):
        pot = COUL / eps_si * n * green @ (w * rho)
        V = (S * w * pot) @ S.T
        e, c = np.linalg.eigh(0.5 * H2M * K2 / m_conf + V)
        new = (c[:, 0] @ S)**2
        change = np.max(abs(new - rho))
        rho = 0.5 * (rho + new)
    assert change < 1e-8
    return e, V


cox2 = 2 * UF * eps_ox / (COUL * eot)
c_cent, c_gate, gap = {}, {}, {}
for s in mz:
    e, V = hartree(mz[s], dens)
    other = np.linalg.eigvalsh(0.5 * H2M * K2 / mt + V)[0]
    gap[s] = min(e[1], other) - e[0]
    assert EF[s] < gap[s]
    dn = 0.02 * dens
    rise = (hartree(mz[s], dens + dn)[0][0]
            - hartree(mz[s], dens - dn)[0][0]) / (2 * dn)
    c_cent[s] = UF / rise
    c_gate[s] = 1 / (1 / cox2 + 1 / c_cent[s] + 1 / (UF * D[s]))

# Two lowest conduction bands near X, coupled by transverse momentum
k0 = k0_fraction * 2 * np.pi / lattice
A = H2M * k0**2 / ml
couple = H2M * (1 / mt - 1)
sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])


def two_band(frame, axis, p):
    b, c = [i for i in range(3) if i != axis]
    Qx = 0.5 * (np.outer(frame[:, b], frame[:, c])
                + np.outer(frame[:, c], frame[:, b]))
    linear = (p @ frame[:2, axis]) * ID + frame[2, axis] * K
    H = (np.kron(np.eye(2), 0.5 * H2M * quadratic(
            inverse_mass(frame, axis), p))
         + np.kron(sz, H2M * k0 / ml * linear)
         + np.kron(sx, couple * quadratic(Qx, p)))
    return np.linalg.eigvalsh(H)[:2] + A / 2


centre = {"100": np.zeros(2), "110": np.array([k0 * r2, 0.0])}
D2 = {}
for s in mz:
    bottom = two_band(frames[s], 0, centre[s])[0]
    parabolic = H2M * np.pi**2 / (2 * mz[s] * thick**2)
    assert abs(bottom - parabolic) < 5e-5
    total = 0.0
    for branch in ([0, 1] if s == "100" else [0]):
        f = lambda p: two_band(frames[s], 0, centre[s] + p)[branch]
        total += (contour_area(f, bottom + 1.1 * EF[s], 0.9)
                  - contour_area(f, bottom + 0.9 * EF[s], 0.9))
    copies = 1 if s == "100" else 4
    D2[s] = copies * 2 * total / (4 * np.pi**2 * 0.2 * EF[s])


def twofold_edge(t):
    """Twofold ladder on (110), valid while the coupling is below A."""
    k = np.pi / t
    c = couple * k**2 / 2
    assert c < A
    return H2M * k**2 / (2 * mt) - c**2 / (2 * A)


numeric = minimize_scalar(
    lambda u: two_band(frames["110"], 2, np.array([0.0, u]))[0],
    bounds=(0.3 * k0, 1.3 * k0), method="bounded").fun
assert abs(numeric - twofold_edge(thick)) < 1e-6
fourfold = lambda t: H2M * np.pi**2 / (2 * mz["110"] * t**2)
t_cross = brentq(lambda t: twofold_edge(t) - fourfold(t), 2.55, 5)

# Unscreened exchange part of dmu/dn, circular Fermi line
th, wt = np.polynomial.legendre.leggauss(40)
th, wt = th * np.pi / 2, wt * np.pi / 2
distance = abs(np.subtract.outer(z, z))


def exchange_slope(valleys, finite=True):
    kf = np.sqrt(2 * np.pi * dens / valleys)
    form = np.array([(w * rho1) @ np.exp(-2 * kf * np.cos(a) * distance)
                     @ (w * rho1) if finite else 1.0 for a in th])
    integral = np.sum(wt * 2 * np.cos(th) * form)
    return -COUL / eps_si / (8 * np.pi**2) * integral * kf / (2 * dens)


bessel = quad(lambda y: (j1(y) / y)**2, 1e-9, 200, limit=1000)[0]


def exchange_energy(n, valleys):
    kf = np.sqrt(2 * np.pi * n / valleys)
    return -valleys * COUL / eps_si / 2 * kf**3 / (4 * np.pi**2) * bessel


h = 1e-3 * dens
for s in gv:
    second = (exchange_energy(dens + h, gv[s])
              - 2 * exchange_energy(dens, gv[s])
              + exchange_energy(dens - h, gv[s])) / h**2
    assert abs(second / exchange_slope(gv[s], False) - 1) < 1e-3

print(f"masses ml, mt: {ml:.2f}, {mt:.2f} m0")
print(f"film thickness: {thick:.1f} nm; oxide equivalent: {eot:.1f} nm")
print(f"electron density: {dens*1e14:.1e} cm^-2")
print(f"relative permittivity Si, oxide: {eps_si}, {eps_ox}")
for s in mz:
    print(f"({s}) valleys: {gv[s]}; mz: {mz[s]:.4f} m0; md: {md[s]:.4f} m0")
    print(f"({s}) density of states: {D[s]*1e14:.3e} eV^-1 cm^-2")
    print(f"({s}) degenerate Cq: {UF*D[s]:.2f} uF/cm^2")
    print(f"({s}) flat-well edge: "
          f"{1e3*H2M*np.pi**2/(2*mz[s]*thick**2):.2f} meV")
    print(f"({s}) Fermi energy above edge: {1e3*EF[s]:.2f} meV")
    print(f"({s}) Hartree gap to next subband: {1e3*gap[s]:.1f} meV")
    print(f"({s}) centroid capacitance: {c_cent[s]:.2f} uF/cm^2")
    print(f"({s}) gate capacitance: {c_gate[s]:.3f} uF/cm^2")
print(f"formula ratio Cq(110)/Cq(100): {ratio:.4f}")
print(f"density-of-states mass ratio: {md['110']/md['100']:.4f}")
print(f"counted ratio, flat well: {counted[0]:.4f}")
print(f"test well field: {10*well_field:.2f} MV/cm")
print(f"counted ratio, well with field: {counted[1]:.4f}")
print(f"wrong ratio from deleted row and column: {naive_ratio:.4f}")
print(f"two-gate oxide capacitance: {cox2:.3f} uF/cm^2")
print(f"gate capacitance ratio: {c_gate['110']/c_gate['100']:.4f}")
print(f"oxide field: {10*COUL*dens/(2*eps_ox):.2f} MV/cm")
for T, (a, b) in thermal.items():
    print(f"{T} K: kT {1e3*KB*T:.2f} meV; Cq(100) {a:.2f}, "
          f"Cq(110) {b:.2f} uF/cm^2; ratio {b/a:.3f}")
print(f"two-band inputs: a {lattice} nm, k0 {k0:.3f} nm^-1")
for s in mz:
    print(f"({s}) two-band / parabolic density of states: {D2[s]/D[s]:.3f}")
print(f"two-band Cq ratio: {D2['110']/D2['100']:.2f}")
print(f"(110) twofold edge, parabolic: "
      f"{1e3*H2M*np.pi**2/(2*mt*thick**2):.1f} meV")
print(f"(110) twofold edge, two-band: {1e3*twofold_edge(thick):.1f} meV")
print(f"(110) ladder order reverses below: {t_cross:.2f} nm")
for s in gv:
    print(f"({s}) dmu/dn band, exchange: {1/D[s]:.3f}, "
          f"{exchange_slope(gv[s]):.3f} eV nm^2")
print("checks complete")
```

Running it gives:

```
masses ml, mt: 0.92, 0.19 m0
film thickness: 5.0 nm; oxide equivalent: 1.0 nm
electron density: 4.0e+12 cm^-2
relative permittivity Si, oxide: 11.7, 3.9
(100) valleys: 2; mz: 0.9200 m0; md: 0.1900 m0
(100) density of states: 1.587e+14 eV^-1 cm^-2
(100) degenerate Cq: 25.43 uF/cm^2
(100) flat-well edge: 16.35 meV
(100) Fermi energy above edge: 25.20 meV
(100) Hartree gap to next subband: 40.1 meV
(100) centroid capacitance: 15.67 uF/cm^2
(100) gate capacitance: 4.033 uF/cm^2
(110) valleys: 4; mz: 0.3150 m0; md: 0.3247 m0
(110) density of states: 5.426e+14 eV^-1 cm^-2
(110) degenerate Cq: 86.93 uF/cm^2
(110) flat-well edge: 47.76 meV
(110) Fermi energy above edge: 7.37 meV
(110) Hartree gap to next subband: 31.5 meV
(110) centroid capacitance: 14.62 uF/cm^2
(110) gate capacitance: 4.450 uF/cm^2
formula ratio Cq(110)/Cq(100): 3.4182
density-of-states mass ratio: 1.7091
counted ratio, flat well: 3.4182
test well field: 0.30 MV/cm
counted ratio, well with field: 3.4182
wrong ratio from deleted row and column: 2.5750
two-gate oxide capacitance: 6.906 uF/cm^2
gate capacitance ratio: 1.1034
oxide field: 0.93 MV/cm
10 K: kT 0.86 meV; Cq(100) 25.43, Cq(110) 86.92 uF/cm^2; ratio 3.418
77 K: kT 6.64 meV; Cq(100) 25.84, Cq(110) 58.96 uF/cm^2; ratio 2.282
300 K: kT 25.85 meV; Cq(100) 20.94, Cq(110) 22.40 uF/cm^2; ratio 1.070
two-band inputs: a 0.543 nm, k0 1.736 nm^-1
(100) two-band / parabolic density of states: 1.042
(110) two-band / parabolic density of states: 1.083
two-band Cq ratio: 3.55
(110) twofold edge, parabolic: 79.2 meV
(110) twofold edge, two-band: 70.9 meV
(110) ladder order reverses below: 2.56 nm
(100) dmu/dn band, exchange: 0.630, -0.214 eV nm^2
(110) dmu/dn band, exchange: 0.184, -0.171 eV nm^2
checks complete
```
